\section*{In-plane subband mass from Hellmann–Feynman and BenDaniel–Duke kinetic energy}

\section{What symmetry and scaling already fix}

An electron moves in layers stacked along $z$, with mass $m_z(z)$ along $z$ and isotropic mass $m_p(z)$ in the plane. Masses are in units of the free-electron mass $m_0$, and
\begin{equation}
C=\frac{\hbar^2}{2m_0}=0.0381\ \mathrm{eV\,nm^2}.
\end{equation}
In-plane isotropy makes a subband energy a function of $s=k^2$ alone, where $k$ is the in-plane wave number. The in-plane mass enters through the product $C\,s/m_p(z)$, so to first order in $s$ the energy shift is a linear functional of $1/m_p(z)$. By dimensions the subband mass $m_n$ must then obey
\begin{equation}
\frac1{m_n}=\int g_n(z)\,\frac{1}{m_p(z)}\,dz .
\end{equation}
If $m_p$ is the same in all layers, the in-plane motion separates and $m_n=m_p$; hence $\int g_n\,dz=1$. The weight $g_n$ can depend on $m_z$ and on the potential, but not on $m_p$, which is absent from the problem at $s=0$. It remains to find $g_n$.

\section{Assumptions and theorem}

With BenDaniel--Duke kinetic energy the envelope equation is
\begin{equation}
-C\left[\partial_z\frac1{m_z}\partial_z+\frac1{m_p}(\partial_x^2+\partial_y^2)\right]\Psi+V(z)\Psi=E\Psi .
\end{equation}
Since $m_p$ depends on $z$ alone, $\Psi=e^{i(k_xx+k_yy)}\psi(z)$ separates the equation:
\begin{equation}
H(s)\psi\equiv-C\left(\frac{\psi'}{m_z}\right)'+U\psi=E\psi,\qquad U=V+\frac{Cs}{m_p}. \label{H}
\end{equation}
The in-plane kinetic energy acts as a layer-dependent potential. Unless $m_p$ is uniform, it is not a constant that can be added to $E$.

The assumptions are as follows. $V$ is real, bounded, piecewise smooth, constant in the two outer layers, and the same for all $k$. A converged Hartree potential qualifies if it is taken as flat in the outer layers, because electrons of every $k$ move in the same $V$; a nonlocal exchange potential does not. The masses are positive, constant within each layer and independent of energy, and the mass tensor has no element coupling $z$ to the plane. A bound state has $E$ below both outer band edges.

Integrating \eqref{H} over a vanishing interval around an interface leaves $-C[\psi'/m_z]^+_-=0$, since the other terms are bounded. Thus $\psi$ and $\psi'/m_z$ are continuous.

\paragraph{Theorem.} Define the zone-centre mass by $1/m_n=(1/2C)\,d^2E_n/dk^2$ at $k=0$. For every bound subband, with $\psi_n$ normalized at $k=0$,
\begin{equation}
\frac1{m_n}=\int\frac{|\psi_n|^2}{m_p}\,dz=\sum_i\frac{P_i}{m_{p,i}}, \label{thm}
\end{equation}
where $P_i$ is the probability of finding the electron in layer $i$.

\section{Two lemmas}

\paragraph{Lemma 1 (symmetry).} If $\phi$ and $\chi$ decay and obey the matching conditions, then $\langle\phi|H\chi\rangle=\langle H\phi|\chi\rangle$.

\emph{Proof.} The term $U$ is real and cancels in the difference. Two integrations by parts in each layer give
\begin{equation}
\langle\phi|H\chi\rangle-\langle H\phi|\chi\rangle
=-C\sum_{\rm layers}\left[\phi^*\frac{\chi'}{m_z}-\frac{\phi^{*\prime}}{m_z}\chi\right]_{\rm lower\ end}^{\rm upper\ end}.
\end{equation}
The bracket contains only continuous quantities, so the upper end of one layer cancels the lower end of the next. The contributions at infinity vanish. $\square$

\paragraph{Lemma 2 (smoothness).} A bound level is nondegenerate, and $E_n(s)$ and $\psi_n(z;s)$ are smooth functions of $s$.

\emph{Proof.} Let $u(z;E,s)$ be the real solution of \eqref{H} that decays to the left and $v(z;E,s)$ the one that decays to the right. They start as exponentials in the outer layers and are continued inward by a linear differential equation, so they are smooth in $E$ and $s$. Each is unique up to a factor, which excludes degeneracy. Define
\begin{equation}
D(E,s)=\frac{uv'-u'v}{m_z}.
\end{equation}
By \eqref{H}, $CD'=u(U-E)v-v(U-E)u=0$, so $D$ does not depend on $z$. A bound state exists when $D=0$, for then $v=cu$ with a constant $c\neq0$.

We need $\partial D/\partial E\ne0$ there. Let a dot denote $\partial/\partial E$. Differentiating \eqref{H} gives $C(\dot u'/m_z)'=(U-E)\dot u-u$, hence
\begin{equation}
C\left(\frac{u\dot u'-\dot uu'}{m_z}\right)'=u[(U-E)\dot u-u]-\dot u(U-E)u=-u^2 .
\end{equation}
The same holds for $v$. Integrating from the side where each function decays,
\begin{equation}
C\,\frac{u\dot u'-\dot uu'}{m_z}=-\int_{-\infty}^z u^2dz',\qquad
C\,\frac{v\dot v'-\dot vv'}{m_z}=+\int_z^{\infty}v^2dz'.
\end{equation}
Now put $v=cu$ into $\dot D$:
\begin{align}
\dot D&=\frac{\dot uv'-\dot u'v}{m_z}+\frac{u\dot v'-u'\dot v}{m_z}
=-c\,\frac{u\dot u'-\dot uu'}{m_z}+\frac1c\,\frac{v\dot v'-\dot vv'}{m_z}\nonumber\\
&=\frac cC\int_{-\infty}^zu^2dz'+\frac1{cC}\int_z^\infty c^2u^2dz'
=\frac cC\int_{-\infty}^{\infty}u^2dz'\neq0 .
\end{align}
The implicit function theorem then gives a smooth $E_n(s)$, and with it a smooth $\psi_n$. $\square$

\section{Proof of the theorem}

Choose $\psi_n$ real and normalized for every $s$, and write $\psi_s=\partial\psi_n/\partial s$. The matching conditions contain $m_z$ but not $s$, so $\psi_s$ obeys them too and Lemma 1 applies to it. Differentiating $E_n=\langle\psi_n|H|\psi_n\rangle$,
\begin{align}
\frac{dE_n}{ds}&=\langle\psi_s|H\psi_n\rangle+\langle\psi_n|H\psi_s\rangle+\left\langle\psi_n\left|\frac{\partial H}{\partial s}\right|\psi_n\right\rangle\nonumber\\
&=E_n\frac{d}{ds}\langle\psi_n|\psi_n\rangle+C\left\langle\frac1{m_p}\right\rangle_s
=C\left\langle\frac1{m_p}\right\rangle_s. \label{HF}
\end{align}
The second line uses Lemma 1 to let $H$ act on $\psi_n$, and then the constant norm. This is the Hellmann--Feynman theorem with $s$ as parameter. Since $s=k^2$,
\begin{equation}
\frac{dE_n}{dk}=2k\frac{dE_n}{ds},\qquad
\frac{d^2E_n}{dk^2}=2\frac{dE_n}{ds}+4k^2\frac{d^2E_n}{ds^2}. \label{chain}
\end{equation}
At $k=0$ the last term vanishes, and division by $2C$ gives \eqref{thm}. $\square$

\paragraph{Remark 1 (which mass does what).} The mass $m_z$ shapes $\psi_n$ and so sets the weights; $m_p$ is what is averaged. Take the 7 nm well of Section 6, but with $m_z=(0.5,0.1,0.05)$ and $m_p=(0.3,0.2,0.08)$ in oxide, channel and back barrier. The numerical curvature of the lowest subband and the average of $1/m_p$ both come out as $5.0147$.

\paragraph{Remark 2 (bounds and limits).} Because the $P_i$ are positive and sum to one, $1/m_n$ lies between the smallest and largest $1/m_{p,i}$. The Cauchy--Schwarz inequality, $1=\langle m_p^{1/2}m_p^{-1/2}\rangle^2\le\langle m_p\rangle\langle1/m_p\rangle$, shows that $m_n\le\langle m_p\rangle$. For complete confinement $P_{\rm channel}\to1$ and $m_n$ is the channel mass. In the opposite limit the level approaches the edge of the lower outer barrier $b$. The decay constant $\kappa_b$ tends to zero, the tail probability $\psi^2(z_b)/2\kappa_b$, with $z_b$ the position of that barrier's interface, outgrows all others, and $m_n\to m_{p,b}$. If the two outer edges coincide, both tails grow without limit and $1/m_n$ tends to a weighted mean of the two inverse barrier masses.

\section{Away from the zone centre}

Equation \eqref{HF} holds at any $k$ for which the state is bound. The velocity mass therefore remains an average over the state at that $k$:
\begin{equation}
\frac1{2Ck}\frac{dE_n}{dk}=\left\langle\frac1{m_p}\right\rangle_s .
\end{equation}
The curvature mass acquires the extra term in \eqref{chain}. To find it, let $W=C/m_p$ and differentiate $(H-E_n)\psi_n=0$:
\begin{equation}
(H-E_n)\psi_s=\left(\frac{dE_n}{ds}-W\right)\psi_n .
\end{equation}
Enclose the system in a large box so that the spectrum is discrete. Projection on another eigenstate $\psi_m$ gives $\langle\psi_m|\psi_s\rangle=W_{mn}/(E_n-E_m)$, while $\langle\psi_n|\psi_s\rangle=0$ by normalization. Hence
\begin{equation}
\frac{d^2E_n}{ds^2}=\frac{d}{ds}\langle\psi_n|W|\psi_n\rangle=2\langle\psi_n|W|\psi_s\rangle
=2\sum_{m\ne n}\frac{|W_{mn}|^2}{E_n-E_m}. \label{second}
\end{equation}
For the lowest subband every denominator is negative, so both masses start to grow with $k$, or stay constant if $m_p$ is uniform. When the barriers are heavier than the channel, the term $Cs/m_p$ raises the channel edge more than the barrier edges. The barriers become effectively lower.

\section{An InGaAs channel}

The example is modelled on an InGaAs quantum-well MOSFET: a channel of width $L=7$ nm between an Al$_2$O$_3$ gate oxide and an InAlAs back barrier. The rough values adopted are isotropic masses $0.30$, $0.043$ and $0.075$ for oxide, channel and barrier, and band offsets of 2.2 and 0.5 eV. The channel field is 0.2 MV/cm and the bands outside are flat. The sheet density is $N=3\times10^{12}$ cm$^{-2}$. With a relative permittivity of 13.9 and the field ending on the gate side, a charge centred in the channel gives a mean channel field $eN/2\varepsilon=0.195$ MV/cm, close to the choice. The potential is kept fixed and not iterated to self-consistency. A Hartree iteration at the same density, with flat bands outside, would lower the mean field to 0.18 MV/cm, leave $m_1$ below at $0.0436$, raise $m_2$ from $0.0459$ to $0.0461$, and bring the second subband about 0.013 eV closer to the Fermi energy.

In the channel $\psi$ is a combination of Airy functions and outside it is exponential. The matching conditions fix the energies, and quadrature gives the probabilities. There are two bound subbands, at 0.150 and 0.421 eV above the channel edge at the oxide. For the first, $P=(0.00795,\,0.97664,\,0.01542)$, so
\begin{equation}
\frac1{m_1}=\frac{0.00795}{0.30}+\frac{0.97664}{0.043}+\frac{0.01542}{0.075}
=0.0265+22.7125+0.2056=22.945,
\end{equation}
or $m_1=0.0436$. For the second, $P=(0.01561,\,0.86912,\,0.11527)$ and
\begin{equation}
\frac1{m_2}=0.052+20.212+1.537=21.801,\qquad m_2=0.0459 .
\end{equation}
Five-point differences of the matched energies in $k$ give the same $22.945$ and $21.801$. Averaging the masses themselves would give $0.0455$ and $0.0507$.

The first subband is 1.4\% heavier than the bulk channel and the second 6.7\%, mainly because 12\% of the second lies in the back barrier. In the first, the loss of inverse mass relative to the channel value is $0.00795\,(1/0.043-1/0.30)=0.158$ from the oxide and $0.01542\,(1/0.043-1/0.075)=0.153$ from the back barrier. The oxide holds half as much probability but costs as much, because it is much heavier.

At zero temperature, with one valley and two spins, the filled states reach $k_F=\sqrt{2\pi N}=0.434$ nm$^{-1}$. For the first subband $d^2E/ds^2=-0.0062$ eV\,nm$^4$, both from the matched energies and from the sum \eqref{second} over states diagonalized on a finite-volume grid. To leading order the inverse velocity mass changes by $k_F^2(d^2E/ds^2)/C=-0.03$ and the inverse curvature mass by three times as much. Direct evaluation at $k_F$ gives a velocity mass of $0.04365$ and a curvature mass of $0.04380$, against $0.04358$ at $k=0$. Within the theorem's assumptions this subband is nearly parabolic.

\section{Where the theorem fails}

\paragraph{Another operator ordering.} Suppose the kinetic energy were $-(C/m)\,d^2/dz^2$ with $\psi'$ continuous and $m_z=m_p=m$. Multiplying the equation by $m$ gives
\begin{equation}
-C\psi''+mV\psi+Cs\psi=Em\psi .
\end{equation}
The left-hand operator is symmetric with these matching conditions. Differentiating in $s$ and projecting on $\psi$ removes the terms in $\psi_s$ and leaves $C\int\psi^2dz=(dE/ds)\int m\psi^2dz$. With averages weighted by $\psi^2$, the subband mass is then $\langle m\rangle$, not $1/\langle1/m\rangle$. For the same materials and field but a 3 nm channel, this ordering gives a mass of $0.0514$, equal to its $\langle m\rangle$, while its $1/\langle1/m\rangle$ is $0.0482$. At 7 nm the two are $0.0435$ and $0.0433$, since less of the wave leaves the channel. With $\psi^2$ as the weight, the proof thus needs a kinetic energy that is symmetric without a further weight, and matching conditions that do not contain $s$. The BenDaniel--Duke form is one example; $m^{-1/2}p^2m^{-1/2}$, with $p=-i\,d/dz$ and its own matching conditions, is another. The other operator is symmetric, and conserves the norm, only with the weight $m$. If the $P_i$ are computed from the density $m\psi^2$, the average of $1/m$ is $\int\psi^2dz/\int m\psi^2dz$, which is again the inverse subband mass.

\paragraph{A tilted mass tensor.} Let the inverse-mass tensor be uniform with an element $w_{xz}$, as for an ellipsoidal valley oblique to the interface. For $k$ along $x$ and $p=-i\,d/dz$,
\begin{align}
H&=C(w_{zz}p^2+2w_{xz}kp+w_{xx}k^2)+V\nonumber\\
&=Cw_{zz}\left(p+\frac{w_{xz}k}{w_{zz}}\right)^2+C\left(w_{xx}-\frac{w_{xz}^2}{w_{zz}}\right)k^2+V .
\end{align}
The substitution $\psi=e^{-iw_{xz}kz/w_{zz}}\chi$ removes the shift of $p$. The inverse mass is therefore $w_{xx}-w_{xz}^2/w_{zz}$, whereas the average alone would give $w_{xx}$. The term linear in $k$ has zero mean in a real state, but it contributes at second order, which is also order $k^2$. For $w_{zz}=5$, $w_{xz}=2$, $w_{xx}=4$, diagonalization on a grid in a hard-wall well gives $3.200$, as the formula does.

\paragraph{An energy-dependent mass.} In a narrow-gap channel a two-band estimate is $m(E,z)=m\,[1+(E-V)/E_g]$ in each layer, used for both directions. The matching conditions now change with $s$ through $E$, so we work with the quadratic form
\begin{equation}
Q=\int\left[\frac{C(\psi'^2+s\psi^2)}{m(E,z)}+V\psi^2\right]dz=E .
\end{equation}
Its variation through $\psi_s$ is, after one integration by parts that needs continuity of $\psi_s$ and $\psi'/m$ alone, $2E\langle\psi|\psi_s\rangle=0$. What remains is $dE/ds=C\langle1/m(E)\rangle+(\partial Q/\partial E)\,dE/ds$, or
\begin{equation}
\frac{dE}{ds}=\frac{C\langle1/m(E)\rangle}{1-\partial Q/\partial E},\qquad
\frac{\partial Q}{\partial E}=\int C(\psi'^2+s\psi^2)\,\frac{\partial}{\partial E}\frac1{m(E,z)}\,dz<0 .
\end{equation}
With rough gaps of 6.5, 0.74 and 1.45 eV for oxide, channel and barrier, an iterated grid solution gives $1/\langle1/m(E)\rangle=0.0485$ and $\partial Q/\partial E=-0.067$. With one more digit in each factor, the zone-centre mass is $0.04852\times1.0673=0.0518$.

\section{The model beside a real device}

The masses, offsets and width are rough values in the usual range for such transistors. The assumption that the real channel breaks most strongly, among those sized here, is the energy-independent mass. The two-band estimate raises $m_1$ from $0.0436$ to $0.0518$, by 19\%. The mean mass defined by $E(k_F)-E(0)=Ck_F^2/m$ becomes $0.059$. This estimate omits remote bands, so it gives the size of the effect, not a corrected value.

The other changes tried here, with energy-independent masses and the same width, are small. With all else fixed, channel fields of 0.05 and 0.4 MV/cm give $m_1=0.0437$ and $0.0436$, and oxide masses of 0.2 and 0.4 leave it at $0.0436$. An oxide field $eN/\varepsilon_{\rm ox}=0.60$ MV/cm, for relative permittivity 9, shifts it by about $10^{-6}$. The factor $e^{-2\kappa t}$ for tunnelling through 5 nm of flat-band oxide is about $4\times10^{-18}$. The two-band mass is more sensitive, because it depends on the confinement energy: it is $0.0514$ and $0.0528$ at the two channel fields, and $0.0522$ and $0.0515$ for the two oxide masses.

In the fixed model potential the second subband lies 0.106 eV above the zero-temperature Fermi energy. If that Fermi energy is kept at 300 K, the occupation at the subband edge is 1.6\%, or 2.5\% with the two-band energies. Near equilibrium, transport at this density is thus governed mainly by the first subband. In this 7 nm example the direct effect of penetration, the averaging over heavier barriers, is only 1.4\%. Penetration also acts indirectly: it lowers the confinement energy, and in the two-band model that energy sets the channel mass. With hard walls at both interfaces the two-band level lies at 0.217 eV instead of 0.154 eV and the mass is $0.0605$ instead of $0.0518$; for a flat hard-wall well the model gives $m\sqrt{1+4C\pi^2/(mL^2E_g)}=0.0603$. Penetration thus lowers the nonparabolic mass by about 14\%, so the two effects cannot be sized separately.
